# Thermal Resistance and Healing Length of a Narrow-Channel Silicon-on-Insulator Transistor: verification in Python

```python
"""
Self-heating of a silicon-on-insulator transistor: result under test.
A film (thickness t, conductivity ks) on buried oxide (thickness b,
conductivity ko) over an isothermal substrate is heated over a length L.
  healing length      lam = sqrt(ks*t*b/ko)
  thermal resistance  R0  = lam/(2*ks*t*W)   for L << lam, width W >> b
  finite source       R   = R0*(1-exp(-u))/u,  u = L/(2*lam)
The formulas are compared with a two-dimensional finite-volume solution of
the heat equation in both layers, which makes no thin-film assumption.
Lengths are in nm, conductivities in W/(m K). Resistance times width
(K m/W) depends only on length ratios, so nm may be used in the solver.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_heat(xf, zf, k, heat, clamp_from=None):
    """Temperature rise in cells; bottom face at zero, other faces insulated.
    If clamp_from is given, right-end cells from that row up touch a sink."""
    dx, dz = np.diff(xf)[:, None], np.diff(zf)[None, :]
    half_x = dx / (2 * k * dz)
    half_z = dz / (2 * k * dx)
    gx = 1 / (half_x[:-1] + half_x[1:])
    gz = 1 / (half_z[:, :-1] + half_z[:, 1:])
    diag = np.zeros(k.shape)
    diag[:, 0] += 1 / half_z[:, 0]
    if clamp_from is not None:
        diag[-1, clamp_from:] += 1 / half_x[-1, clamp_from:]
    diag[:-1] += gx
    diag[1:] += gx
    diag[:, :-1] += gz
    diag[:, 1:] += gz
    n = np.arange(k.size).reshape(k.shape)
    pairs = [(n[:-1], n[1:], gx), (n[:, :-1], n[:, 1:], gz)]
    rows, cols, vals = [n.ravel()], [n.ravel()], [diag.ravel()]
    for p, q, g in pairs:
        rows += [p.ravel(), q.ravel()]
        cols += [q.ravel(), p.ravel()]
        vals += [-g.ravel(), -g.ravel()]
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))))
    temp = spsolve(matrix.tocsc(), heat.ravel()).reshape(k.shape)
    return temp, gz


def graded(length, n, s):
    """Distances from 0 to length, finest near 0."""
    return length * np.expm1(s * np.linspace(0, 1, n + 1)) / np.expm1(s)


def along_channel(ks, t, ko, b, L, length, clamp=False):
    """Half of the symmetric device, total power 1 W per metre of width.
    Returns faces, centres, film-mean rise and heat entering the oxide."""
    nb, nf, ns = 24, 12, 40
    xf = np.concatenate([np.linspace(0, L / 2, ns + 1),
                         L / 2 + graded(length - L / 2, 200, 4.0)[1:]])
    zf = np.concatenate([np.linspace(0, b, nb + 1),
                         b + np.linspace(0, t, nf + 1)[1:]])
    k = np.full((len(xf) - 1, nb + nf), float(ko))
    k[:, nb:] = ks
    heat = np.zeros(k.shape)
    heat[:ns, nb:] = 0.5 / (ns * nf)
    temp, gz = solve_heat(xf, zf, k, heat, nb if clamp else None)
    leak = gz[:, nb - 1] * (temp[:, nb] - temp[:, nb - 1])
    return xf, (xf[1:] + xf[:-1]) / 2, temp[:, nb:].mean(axis=1), leak


def decay_length(x, rise, lam):
    """Decay length read from the profile between about lam and 3 lam."""
    i, j = np.searchsorted(x, [lam, 3 * lam])
    return (x[j] - x[i]) / np.log(rise[i] / rise[j])


def side_leak_factor(ks, t, ko, b, width, n):
    """Cross-section over the width, uniformly heated film, oxide extending
    beyond the film edge: leak conductance divided by ko*width/b."""
    left = width / 2 - graded(width / 2, n, 6.0)[::-1]
    yf = np.concatenate([left, width / 2 + graded(10 * b, n, 6.0)[1:]])
    nf = 10
    zf = np.concatenate([np.linspace(0, b, n + 1),
                         b + np.linspace(0, t, nf + 1)[1:]])
    k = np.full((2 * n, n + nf), float(ko))
    k[:n, n:] = ks
    k[n:, n:] = 1e-6          # empty space beside the film
    dy = np.diff(yf)
    heat = np.zeros(k.shape)
    heat[:n, n:] = 0.5 * dy[:n, None] / (width / 2) / nf
    temp, _ = solve_heat(yf, zf, k, heat)
    mean_rise = np.sum(temp[:n, n] * dy[:n]) / (width / 2)
    return 1 / mean_rise / (ko * width / b)


def healing(ks, t, ko, b):
    return np.sqrt(ks * t * b / ko)


def line_resistance(ks, t, ko, b):
    """R0 times width, K m/W."""
    return healing(ks, t, ko, b) / (2 * ks * t)


def source_factor(L, lam):
    u = L / (2 * lam)
    return -np.expm1(-u) / u


# Model parameters
ks, t, ko, b = 50.0, 50.0, 1.0, 100.0
L, width_nm, power = 50.0, 10000.0, 5e-3
W = width_nm * 1e-9
base = (ks, t, ko, b)
lam = healing(*base)
r0 = line_resistance(*base)
u = L / (2 * lam)
r_fin = r0 * source_factor(L, lam)

# Main comparison with the two-dimensional solution
xf, x, rise, leak = along_channel(*base, L, 10 * lam)
r_2d = rise[0]
lam_2d = decay_length(x, rise, lam)
assert abs(r_2d / r_fin - 1) < 0.03
assert abs(lam_2d / lam - 1) < 0.02

# Slowest lateral mode of the two-layer problem
kappa = brentq(lambda q: np.tan(q * t) * np.tan(q * b) - ko / ks,
               1e-9, np.pi / (2 * max(t, b)) * (1 - 1e-9))
lam_mode = 1 / kappa
lam_corrected = np.sqrt(lam**2 + (t**2 + b**2) / 3)
assert abs(lam_2d / lam_mode - 1) < 0.005
assert abs(lam_corrected / lam_mode - 1) < 0.001

# Where the heat enters the oxide
cumulative = np.concatenate([[0.0], np.cumsum(leak)]) / 0.5
under_2d = np.interp(L / 2, xf, cumulative)
within_2d = np.interp(lam, xf, cumulative)
under_fin = 1 + np.expm1(-2 * u) / (2 * u)
within_fin = 1 - np.exp(-1)
assert abs(under_2d - under_fin) < 0.02
assert abs(within_2d - within_fin) < 0.02

# A long source, where the finite-source factor is far from one
L_long = 2 * lam
long_2d = along_channel(*base, L_long, 11 * lam)[2][0] / r0
long_fin = source_factor(L_long, lam)
assert abs(long_2d / long_fin - 1) < 0.03

# Arms ending one healing length from the middle, very short source
ins_2d = along_channel(*base, 10.0, lam)[2][0] / r0
sink_2d = along_channel(*base, 10.0, lam, clamp=True)[2][0] / r0
ins_fin, sink_fin = 1 / np.tanh(1.0), np.tanh(1.0)
assert abs(ins_2d / ins_fin - 1) < 0.03
assert abs(sink_2d / sink_fin - 1) < 0.03

# Scaling with each parameter, one changed at a time
cases = [("film conductivity x 4", (4 * ks, t, ko, b)),
         ("film thickness x 4", (ks, 4 * t, ko, b)),
         ("oxide conductivity / 4", (ks, t, ko / 4, b)),
         ("oxide thickness / 4", (ks, t, ko, b / 4))]
scaling = []
for name, pars in cases:
    lam_c = healing(*pars)
    r_c = line_resistance(*pars) * source_factor(L, lam_c)
    _, xc, rise_c, _ = along_channel(*pars, L, 10 * lam_c)
    d_c = decay_length(xc, rise_c, lam_c)
    assert abs(d_c / lam_c - 1) < 0.03
    assert abs(rise_c[0] / r_c - 1) < 0.03
    scaling.append((name, d_c / lam_2d, rise_c[0] / r_2d))

# Sideways spreading in the oxide, wide and narrow film
narrow_nm = 200.0
wide_factor = side_leak_factor(*base, width_nm, 60)
narrow_factor = side_leak_factor(*base, narrow_nm, 60)
narrow_coarse = side_leak_factor(*base, narrow_nm, 30)
assert abs(narrow_coarse / narrow_factor - 1) < 0.02
assert 1 < wide_factor < 1.03 and narrow_factor > 1.2

print(f"film thickness t = {t:.0f} nm")
print(f"oxide thickness b = {b:.0f} nm")
print(f"film conductivity ks = {ks:.0f} W/(m K)")
print(f"oxide conductivity ko = {ko:.0f} W/(m K)")
print(f"heated length L = {L:.0f} nm")
print(f"width W = {width_nm / 1000:.0f} micrometre")
print(f"power P = {power * 1e3:.0f} mW")
print(f"film sheet conductance ks*t = {ks * t * 1e-9:.3e} W/K")
print(f"oxide conductance per area ko/b = {ko / b * 1e9:.3e} W/(m^2 K)")
print(f"(t/lam)^2 = {(t / lam)**2:.4f}")
print(f"(b/lam)^2 = {(b / lam)**2:.4f}")
print(f"healing length, fin formula = {lam:.1f} nm")
print(f"healing length, 2D solution = {lam_2d:.1f} nm")
print(f"healing length, slowest mode = {lam_mode:.1f} nm")
print(f"healing length, corrected formula = {lam_corrected:.1f} nm")
print(f"u = L/(2 lam) = {u:.4f}")
print(f"R0, short source = {r0 / W:.0f} K/W")
print(f"finite-source factor = {source_factor(L, lam):.4f}")
print(f"its first-order form 1-L/(4 lam) = {1 - L / (4 * lam):.4f}")
print(f"R, finite source, fin formula = {r_fin / W:.0f} K/W")
print(f"R, finite source, 2D solution = {r_2d / W:.0f} K/W")
print(f"fin R relative to 2D R = {100 * (r_fin / r_2d - 1):+.2f} %")
print(f"vertical-only resistance = {b / (ko * L) / W:.0f} K/W")
print(f"temperature rise, fin formula = {power * r_fin / W:.1f} K")
print(f"temperature rise, 2D solution = {power * r_2d / W:.1f} K")
print(f"heat leaving under source, fin = {100 * under_fin:.1f} %")
print(f"heat leaving under source, 2D = {100 * under_2d:.1f} %")
print(f"heat leaving within lam, fin = {100 * within_fin:.1f} %")
print(f"heat leaving within lam, 2D = {100 * within_2d:.1f} %")
print(f"R/R0 for L = 2 lam: fin {long_fin:.3f}, 2D {long_2d:.3f}")
print(f"R/R0, insulated ends at lam: fin {ins_fin:.3f}, 2D {ins_2d:.3f}")
print(f"R/R0, cold ends at lam: fin {sink_fin:.3f}, 2D {sink_2d:.3f}")
for name, ratio_lam, ratio_r in scaling:
    print(f"{name}: 2D lam ratio {ratio_lam:.3f}, R ratio {ratio_r:.3f}")
print(f"oxide leak factor, W = {width_nm:.0f} nm: {wide_factor:.3f}")
print(f"oxide leak factor, W = {narrow_nm:.0f} nm: {narrow_factor:.2f}")
print("all assertions hold")
```

Running it gives:

```
film thickness t = 50 nm
oxide thickness b = 100 nm
film conductivity ks = 50 W/(m K)
oxide conductivity ko = 1 W/(m K)
heated length L = 50 nm
width W = 10 micrometre
power P = 5 mW
film sheet conductance ks*t = 2.500e-06 W/K
oxide conductance per area ko/b = 1.000e+07 W/(m^2 K)
(t/lam)^2 = 0.0100
(b/lam)^2 = 0.0400
healing length, fin formula = 500.0 nm
healing length, 2D solution = 504.1 nm
healing length, slowest mode = 504.1 nm
healing length, corrected formula = 504.1 nm
u = L/(2 lam) = 0.0500
R0, short source = 10000 K/W
finite-source factor = 0.9754
its first-order form 1-L/(4 lam) = 0.9750
R, finite source, fin formula = 9754 K/W
R, finite source, 2D solution = 9712 K/W
fin R relative to 2D R = +0.43 %
vertical-only resistance = 200000 K/W
temperature rise, fin formula = 48.8 K
temperature rise, 2D solution = 48.6 K
heat leaving under source, fin = 4.8 %
heat leaving under source, 2D = 5.5 %
heat leaving within lam, fin = 63.2 %
heat leaving within lam, 2D = 63.4 %
R/R0 for L = 2 lam: fin 0.632, 2D 0.631
R/R0, insulated ends at lam: fin 1.313, 2D 1.308
R/R0, cold ends at lam: fin 0.762, 2D 0.750
film conductivity x 4: 2D lam ratio 1.988, R ratio 0.508
film thickness x 4: 2D lam ratio 2.000, R ratio 0.511
oxide conductivity / 4: 2D lam ratio 1.988, R ratio 2.031
oxide thickness / 4: 2D lam ratio 0.500, R ratio 0.493
oxide leak factor, W = 10000 nm: 1.008
oxide leak factor, W = 200 nm: 1.43
all assertions hold
```
